# Interface polarization charge from the doubly averaged potential of a superlattice

## What goes wrong without the permittivity weights

A device simulator for a nitride heterostructure needs the polarization charge at each interface as a source term. A superlattice calculation supplies an electrostatic potential, and the jump of its smoothed slope, multiplied by $-\varepsilon_0$, is a charge density. It is the wrong one to pass on. In the AlN/GaN-like example below, the slope jump gives $1.03\ \mu\mathrm{C/cm^2}$, while the source term is $9.69\ \mu\mathrm{C/cm^2}$. A simulator that received the smaller number would screen it a second time with its own permittivities.

Both numbers are bound charges, so they need separate names. The **polarization charge** $\sigma$ is the difference of the zero-field polarizations. The **net charge** $\sigma_{\rm net}$ is what remains after both layers have polarized in response to the field. The scheme obtains $\sigma$ from the potential in three operations: average twice, fit two slopes, and weight them with the layer permittivities.

## Setting and result

Layers A and B, of thickness $l_A$ and $l_B$, alternate along $z$, here the [0001] axis. They share one lateral lattice. Their periods along $z$, as seen by the laterally averaged potential, are $a$ and $b$; in wurtzite each is one bilayer height. There is no free charge, and the potential $V$ is periodic over $L=l_A+l_B$, so the mean field is zero. The field is $E=-dV/dz$. If a code writes the potential energy $U$ of an electron, then $V=-U/e$.

In the interior of layer $X$ (A or B), linear response reads

$$P_X(E)=P_X+\varepsilon_0(\varepsilon_X-1)E ,\tag{1}$$

where $P_X$ is the polarization at zero macroscopic field and at the strain of the layer, and $\varepsilon_X$ is the relative permittivity along $z$. For the interface crossed from A to B in the direction $+z$,

$$\boxed{\sigma=P_A-P_B=\varepsilon_0(\varepsilon_BE_B-\varepsilon_AE_A)}\tag{2}$$

with $E_A,E_B$ the interior fields.

**Derivation.** Macroscopic bound charge has density $-dP/dz$. Without free charge, Gauss's law is $\varepsilon_0\,dE/dz=-dP/dz$, so $D=\varepsilon_0E+P$ has the same value in both interiors. With (1), $D=\varepsilon_0E+P_X+\varepsilon_0(\varepsilon_X-1)E=\varepsilon_0\varepsilon_XE+P_X$. Equating the two layers,

$$\varepsilon_0\varepsilon_AE_A+P_A=\varepsilon_0\varepsilon_BE_B+P_B ,$$

and moving $P_B$ to the left and the field term of A to the right gives (2). Integrating Gauss's law across the interface gives the other charge,

$$\sigma_{\rm net}=\varepsilon_0(E_B-E_A).\tag{3}$$

The derivation compares two interiors and says nothing about the path between them. An intermixed interface therefore has the same integrated $\sigma$, provided that both interiors keep their composition and strain.

## Why two averages

In an interior the charge density has the period of the layer and is neutral over one period. Poisson's equation $V''=-\rho/\varepsilon_0$ then makes $V''$ periodic with zero mean. Its integral $V'$ is periodic, with a mean value $-E$, and a second integration gives

$$V(z)=c-Ez+v(z),\qquad v\ \text{periodic with zero mean}.\tag{4}$$

The task is to remove $v$ without touching $E$. An average over a width $w$ acts on a plane wave as

$$\frac1w\int_{-w/2}^{w/2}e^{ik(z+t)}dt=e^{ikz}\,\frac{e^{ikw/2}-e^{-ikw/2}}{ikw}=e^{ikz}\,\frac{\sin(kw/2)}{kw/2}.\tag{5}$$

For $w=a$ and $k=2\pi m/a$ with integer $m\neq0$, the factor is $\sin(\pi m)/(\pi m)=0$, so every harmonic of layer A vanishes. A straight line is unchanged, because the average of $t$ over a symmetric interval is zero. The harmonics of B require a second average with $w=b$. The two factors multiply:

$$\bar{\bar V}_k=V_k\,\frac{\sin(ka/2)}{ka/2}\,\frac{\sin(kb/2)}{kb/2}.\tag{6}$$

If the charge density is given instead of the potential, Poisson's equation supplies $V_k=\rho_k/(\varepsilon_0k^2)$ for $k\neq0$.

In real space, (6) is a convolution with two boxes, that is, with a trapezoid

$$K(t)=\min\!\left[\frac{(a+b)/2-|t|}{ab},\ \frac1{\max(a,b)}\right],\qquad |t|\le\frac{a+b}2 .$$

Its half-width $(a+b)/2$ fixes the fit window. The averaged potential at $z$ is a straight line when (4) holds throughout $z\pm(a+b)/2$. It is therefore sufficient to leave out $(a+b)/2$ at each end of a layer, plus the thickness over which the interface alters the crystal.

With one average of width $a$, harmonic $m$ of layer B survives with the factor $\sin(\pi ma/b)/(\pi ma/b)$. For $a/b=1+\delta$ and $m|\delta|\ll1$, its magnitude is close to $|\delta|$. Similar periods thus suppress the ripple but do not remove it, and the raw ripple is large.

## Interface dipoles and the one-slope shortcut

It is tempting to fit one slope and infer the other from $l_AE_A+l_BE_B=0$. That relation assumes that the interfaces add no net potential step. Let the fitted lines, extended to the chosen interface planes, jump by $\delta V_1$ at A|B and $\delta V_2$ at B|A. Around one period,

$$-l_AE_A+\delta V_1-l_BE_B+\delta V_2=0
\;\Rightarrow\; l_AE_A+l_BE_B=\Delta,\quad \Delta=\delta V_1+\delta V_2 .\tag{7}$$

In a polar superlattice the two interfaces are not mirror images, so symmetry does not force $\Delta=0$. From (7), $E_B=(\Delta-l_AE_A)/l_B$. Inserting this in (2),

$$\sigma=\underbrace{-\varepsilon_0E_A\left(\varepsilon_A+\varepsilon_B\frac{l_A}{l_B}\right)}_{\text{one-slope estimate}}+\frac{\varepsilon_0\varepsilon_B\Delta}{l_B}.\tag{8}$$

The last term is the error of the shortcut. At fixed $\Delta$ it falls only as $1/l_B$, so doubling the layer thickness merely halves it. Formula (2) contains neither $\Delta$ nor the position of the interface plane.

Solving (2) and (7) for the fields shows what to expect from a given cell. Putting $E_B=(\Delta-l_AE_A)/l_B$ into $\varepsilon_BE_B-\varepsilon_AE_A=\sigma/\varepsilon_0$ and multiplying by $l_B$ gives $\varepsilon_B\Delta-(\varepsilon_Bl_A+\varepsilon_Al_B)E_A=l_B\sigma/\varepsilon_0$. Hence

$$E_A=\frac{\varepsilon_B\Delta-l_B\sigma/\varepsilon_0}{\varepsilon_Al_B+\varepsilon_Bl_A},\qquad
E_B=\frac{\varepsilon_A\Delta+l_A\sigma/\varepsilon_0}{\varepsilon_Al_B+\varepsilon_Bl_A},\tag{9}$$

where $E_B$ follows from (7). Two limits help to read (9):

- For $\varepsilon_A=\varepsilon_B=\varepsilon$, subtraction gives $\sigma_{\rm net}=\sigma/\varepsilon$: the net charge is the polarization charge screened once.
- For $l_A\to\infty$ at fixed $l_B$, $E_A\to0$ and $E_B\to\sigma/(\varepsilon_0\varepsilon_B)$: the thin layer carries the whole field.

## Pseudocode

```
input: V(x,y,z) on a uniform grid, L, a, b,
       interface planes, altered thickness t, eps_A, eps_B
1  V(z)  <- mean of V over x and y
2  V_k   <- FFT of V(z)
3  V_k   <- V_k * S(k a/2) * S(k b/2)     # S(x)=sin(x)/x, S(0)=1
4  Vbar  <- inverse FFT of V_k
5  for X in A, B:
       window <- layer X less (a+b)/2 + t at each end
       stop if the window is empty
       fit Vbar = c - E_X z in the window
       report the rms misfit
6  sigma     <- eps0 * (eps_B E_B - eps_A E_A)
7  sigma_net <- eps0 * (E_B - E_A)
8  Delta     <- l_A E_A + l_B E_B
9  stop if |E_X| l_X of the narrow-gap layer approaches gap/e
       # holds for nested band edges; otherwise
       # inspect the gap of the cell itself
```

The lateral mean costs one pass over the three-dimensional grid. The transforms cost $O(N\log N)$ for $N$ planes, and the fits $O(N)$. The expensive part is the calculation that produced $V$. Filtering in Fourier space accepts any $a$ and $b$; a running mean on the grid would need interpolation when a period is not a whole number of steps.

## Stability

The factors in (6) never exceed one in magnitude, so the filter amplifies no Fourier component. The fit sets the sensitivity. Let the averaged potential carry an error of magnitude at most $\eta$ in a window of width $w$ with $n$ evenly spaced points, and let $z$ be measured from the window centre. The least-squares slope error is $\sum z_i\eta_i/\sum z_i^2$. For large $n$, $\sum|z_i|\to nw/4$ and $\sum z_i^2\to nw^2/12$, so

$$|\delta E|\le\frac{\eta\,nw/4}{nw^2/12}=\frac{3\eta}{w}.\tag{10}$$

This error enters $\sigma$ multiplied by $\varepsilon_0\varepsilon_X$, so wide windows matter most in the layer of high permittivity. Errors of the permittivities themselves enter as $\delta\sigma=\varepsilon_0(E_B\,\delta\varepsilon_B-E_A\,\delta\varepsilon_A)$.

## A microscopic benchmark

To judge the scheme, one needs a microscopic potential whose bulk polarization is known separately. Let each bilayer of height $d$ contain a plane of charge $-Q$ per area and, a distance $s$ above it, a plane of charge $+Q$. Their profiles are narrow Gaussians. A spring of stiffness $\kappa$ per area and rest length $r$ joins them. The dipole per volume is $P=Qs/d$.

In a bulk crystal, let $E_{\rm out}$ be the field between pairs. Inside a pair it is $E_{\rm out}-Q/\varepsilon_0$, over a fraction $s/d$ of the cell. The mean field is therefore $E=E_{\rm out}-Qs/(\varepsilon_0d)$. Each plane feels the average of the fields on its two sides, $E_{\rm out}-Q/(2\varepsilon_0)$, so force balance is

$$\kappa(s-r)=Q\left(E+\frac{Qs}{\varepsilon_0d}-\frac{Q}{2\varepsilon_0}\right).$$

Divide by $\kappa$ and define $\beta=Q^2/(\varepsilon_0\kappa d)$. The second term on the right becomes $\beta s$ and the third $-\beta d/2$, so

$$s(1-\beta)=r-\frac{\beta d}2+\frac{QE}{\kappa}.$$

The field-induced part of $P$ is $Q^2E/[\kappa d(1-\beta)]=\varepsilon_0E\,\beta/(1-\beta)$. Comparison with (1) gives $\varepsilon=1+\beta/(1-\beta)=1/(1-\beta)$, with $\beta<1$ for stability at fixed $E$.

The spring stiffnesses were set from chosen permittivities by this relation. In the superlattice, all separations were then found from the Coulomb forces of the full periodic charge density, without imposing (1) or the continuity of $D$. The reference values of $P$ and $\varepsilon$ came from separate one-bilayer bulk runs with and without a field.

One interface was made different by lengthening the spring of the last A bilayer by $\delta r$. The field between pairs is $D/\varepsilon_0$; at fixed $D$ the force on the pair is fixed, so $s$ grows by $\delta r$. In unaltered bilayers the potential falls by the mean field times the height, so with interface planes at bilayer boundaries they alone give $\Delta=0$. The extra dipole per area, $Q\,\delta r$, raises the potential by $Q\,\delta r/\varepsilon_0$, hence $\Delta=Q\,\delta r/\varepsilon_0$.

## Worked example

The layers have eight bilayers each, of heights $0.26$ nm (A, GaN-like) and $0.25$ nm (B, AlN-like), so $l_A=2.08$ nm and $l_B=2.00$ nm. The bulk runs give $\varepsilon_A=10$, $\varepsilon_B=9$, $P_A=118.315$ and $P_B=108.628\ \mu\mathrm{C/cm^2}$, hence $P_A-P_B=9.687\ \mu\mathrm{C/cm^2}$.

**Slopes.** The fit windows leave out $(a+b)/2=0.255$ nm plus one altered bilayer, $0.26$ nm, at each end. The fields are $E_A=-4.389$ and $E_B=7.279$ MV/cm. With $\varepsilon_0=0.08854\ \mu\mathrm{C/cm^2}$ per MV/cm,

$$\sigma=0.08854\,(9\times7.279+10\times4.389)=9.69\ \mu\mathrm{C/cm^2},$$

or $6.05\times10^{13}$ elementary charges per cm². It is positive where AlN-like material lies on GaN-like material along [0001]. Agreement with the bulk difference was tested to $0.05\%$. The net charge is $0.08854\,(7.279+4.389)=1.03\ \mu\mathrm{C/cm^2}$, and direct integration of the averaged charge density gives the same value.

**Filters.** Near the A|B interface the raw potential varies by 24 V peak to peak. After one average of width $a$, the rms misfit in B is $0.26$ V, in line with a suppression factor near $\delta=0.04$. In this fit window the resulting $\sigma$ is $11.28\ \mu\mathrm{C/cm^2}$, $16\%$ too high. The error lies in $E_B$, because this filter removes the ripple of A. Its size and sign depend on where the window cuts the ripple: leaving out $0.65$ nm at each end, instead of $0.515$ nm, gives about $7.5\ \mu\mathrm{C/cm^2}$, which is too low. With both averages the misfit is at rounding level. Filter widths $2\%$ too long leave $0.008$ V in B and, in the original window, lower $\sigma$ by $0.5\%$; this sign, too, depends on the window. By (10), with a B window of $0.97$ nm, an error of $\sigma$ below $1\%$ is guaranteed if the averaged potential in B is good to $3.9$ mV and that in A is exact.

**Interface dipole.** With $\delta r=0.001$ nm and $Q=30\ e/\mathrm{nm^2}$, the expected step is $0.543$ V, and the fitted slopes give $l_AE_A+l_BE_B=0.543$ V. The one-slope estimate is $7.52\ \mu\mathrm{C/cm^2}$, $22\%$ below $\sigma$. The missing part agrees with (8): $0.08854\times9\times2.71=2.16\ \mu\mathrm{C/cm^2}$, where $2.71$ MV/cm is $\Delta/l_B$. Without the altered bilayer the fields become $-5.65$ and $5.88$ MV/cm, yet $\sigma$ is unchanged.

**Thickness.** Going from eight to twelve bilayers per layer shifts $\sigma$ by less than $10^{-8}\ \mu\mathrm{C/cm^2}$. This reflects the model: all unaltered bilayers of a layer feel the same $D$ and are identical. In an electronic-structure calculation the interface disturbance has a tail, and the same thickness test must show that it has died out.

## Failure modes

**Permittivities of another response.** The permittivities must describe the motions that were allowed when $V$ was computed. If the ions are held at their zero-field positions, only electrons screen. The benchmark imitates this with stiffer springs at unchanged zero-field separations, so that $\varepsilon_A=5$ and $\varepsilon_B=4.5$. The fields grow to $-10.0$ and $13.2$ MV/cm. Matching permittivities still give $9.69\ \mu\mathrm{C/cm^2}$; the static values 10 and 9 give $19.37$, twice the correct value, because both are twice the matching ones.

**Strain.** If the layers may also stretch along $z$ while the lateral lattice is held, zero stress requires a strain $e_{33}E/C_{33}$, where $e_{33}$ is the piezoelectric and $C_{33}$ the elastic constant. The strain adds $e_{33}^2E/C_{33}$ to $P$, so the permittivity rises by $e_{33}^2/(\varepsilon_0C_{33})$. Rough constants, $0.7$ and $1.5\ \mathrm{C/m^2}$ with $400$ and $390$ GPa, give $0.14$ for GaN and $0.65$ for AlN. At the fields of the example, fixed-strain permittivities would then miss $0.47\ \mu\mathrm{C/cm^2}$, about $5\%$ of $\sigma$.

**Nonlinear response.** Continuity of $D$ does not need (1). Writing $\varepsilon_0E_A+P_A(E_A)=\varepsilon_0E_B+P_B(E_B)$ and subtracting the zero-field polarizations gives

$$\sigma=[\varepsilon_0E_B+P_B(E_B)-P_B(0)]-[\varepsilon_0E_A+P_A(E_A)-P_A(0)].\tag{11}$$

The bracketed terms come from bulk finite-field runs. To size the effect, the spring force was changed to $\kappa[(s-r)+\gamma(s-s_0)^2]$, with $s_0$ the zero-field separation and $\gamma=-2\ \mathrm{nm^{-1}}$, a chosen value. The linear formula then gives $9.54\ \mu\mathrm{C/cm^2}$, $1.5\%$ low, and (11) restores $9.69$.

**Free charge and gap closure.** A free sheet charge $\sigma_f$ at the interface makes $D$ jump by $\sigma_f$, and the weighted slopes return $\sigma+\sigma_f$. Even an undoped cell acquires free charge if the potential swing closes the gap. Here the averaged potential swings by $1.62$ V, against a rough GaN gap of $3.4$ eV. The macroscopic fields and the interface step account for $1.46$ V of this; the rest arises where the averages straddle an interface, so the swing is a cautious measure. In a real calculation it can be far too cautious. The averaged potential then also steps by the difference of the mean potentials of the two crystals, with opposite signs at the two interfaces. That step is roughly 2 V for GaN and AlN built from neutral atoms, and it depends on the treatment of the cores. It is absent from this model and changes neither $\sigma$ nor the drop across a layer. For nested band edges the quantity to compare with the gap is the drop across the narrow-gap layer, here $0.91$ V; the estimate below keeps the larger swing as a bound. The band edges of AlN lie outside those of GaN, so at least $1.78$ eV remains and no valence state is level with a conduction state. A parabolic two-dimensional band has $m/\pi\hbar^2$ states per area and energy. With the Fermi level in the middle of the remaining gap $E_{\rm left}$, integrating the Boltzmann factor over the band gives $(m k_BT/\pi\hbar^2)\,e^{-E_{\rm left}/2k_BT}$ carriers per area. For $m$ equal to half the electron mass this is about $10^3$ thermal carriers per cm² at 450 K, negligible here. At the dipole-free field of $5.65$ MV/cm, with $l_A/l_B$ held, the drop across GaN alone reaches the gap at 6.0 nm. A functional that underestimates the gap reaches this point in thinner layers.

**Branch of the polarization.** Bulk polarization along $z$ is defined up to multiples of $e$ per lateral cell area, roughly $180\ \mu\mathrm{C/cm^2}$ for GaN. When $\sigma$ is compared with bulk values, both must use one branch and the same grouping of atoms into cells. In the benchmark, every bilayer is complete; an interface ending on half a bilayer would carry an additional $\pm Q$.

## Relation to real AlN/GaN

The permittivities, the bilayer heights and a polarization charge near $10\ \mu\mathrm{C/cm^2}$ are roughly typical of AlN strained to GaN. The separations were chosen to reach that charge, so the example checks the extraction and does not predict the material. The plane charge, between $2.6\,e$ and $2.7\,e$ per lateral cell, is close to the Born charge of the nitrides, but here it carries the electronic response too. The interface step of $0.54$ V is a choice, and the raw ripple belongs to the narrow planes. The field of $4.4$ MV/cm in the GaN-like layer exceeds the rough breakdown field of bulk GaN, $3.3$ MV/cm. That value describes avalanches in thick layers; across $2.08$ nm a carrier gains only about $0.9$ eV, less than the gap. The example should not be carried over to thick layers at the same field. Real transistors break the assumption of no free charge: an electron sheet of $2\times10^{13}\ \mathrm{cm^{-2}}$, a rough device value, would lower the weighted slope difference by $3.2\ \mu\mathrm{C/cm^2}$, a third of $\sigma$. The simulator must add such electrons itself. Heating from 300 to 450 K changes the polarization of one layer by about $0.1\ \mu\mathrm{C/cm^2}$ for a rough pyroelectric coefficient of $7\ \mu\mathrm{C/(m^2K)}$, about $1\%$ of $\sigma$. The main values are listed in the numerical output.

## Table of computed values

```
plane charge Q: 30.0 e/nm^2; plane width: 0.006 nm
bilayer heights A, B: 0.260, 0.250 nm
zero-field separations A, B: 0.0640, 0.0565 nm
bilayers per layer: 8; l_A, l_B: 2.080, 2.000 nm
rest-length change, one interface bilayer: 0.001 nm
bulk P_A, P_B: 118.315, 108.628 uC/cm^2
bulk eps_A, eps_B: 10.0000, 9.0000
P_A - P_B from bulk runs: 9.6870 uC/cm^2
field E_A: -4.3893 MV/cm
field E_B: 7.2792 MV/cm
sigma from weighted slopes: 9.6870 uC/cm^2
sigma as number density: 6.0462e+13 e/cm^2
net charge from slopes: 1.0332 uC/cm^2
net charge from averaged density: 1.0332 uC/cm^2
double average at z = 2.0002 nm, filter: 0.71567 V
same, real-space kernel: 0.71567 V
peak-to-peak raw potential near there: 24.09 V
rms ripple in B, one filter (width a): 0.2636 V
rms ripple in B, two filters: 8.4e-14 V
sigma with one filter: 11.2789 uC/cm^2
filter widths 2% too long: ripple in B 0.0078 V
filter widths 2% too long: sigma 9.6394 uC/cm^2
l_A E_A + l_B E_B: 0.5429 V
interface dipole step: 0.5429 V
one-slope recipe: 7.5241 uC/cm^2
no interface dipole: E_A, E_B -5.6511, 5.8772 MV/cm
no interface dipole: sigma 9.6870 uC/cm^2
shift of sigma, 8 -> 12 bilayers: 6.5e-09 uC/cm^2
clamped eps_A, eps_B: 5.0, 4.5
clamped: E_A, E_B -10.040, 13.156 MV/cm
clamped, matching eps: sigma 9.6870 uC/cm^2
clamped, static eps (wrong): 19.3740 uC/cm^2
anharmonicity gamma: -2.0 1/nm
anharmonic: bulk P_A - P_B 9.6870 uC/cm^2
anharmonic, linear recipe: 9.5374 uC/cm^2
anharmonic, full bulk response: 9.6870 uC/cm^2
error of sigma per unit error of eps_A: 0.3886 uC/cm^2
error of sigma per unit error of eps_B: 0.6445 uC/cm^2
rough e33 A, B: 0.7, 1.5 C/m^2
rough C33 A, B: 400, 390 GPa
piezo part of eps, A, B: 0.138, 0.652
piezo part of sigma if strain is free: 0.474 uC/cm^2
pyroelectric change of one layer, 300 -> 450 K: 0.105 uC/cm^2
swing of averaged potential: 1.624 V; rough GaN gap: 3.4 eV
gap left over: 1.776 eV
thermal carriers at 450 K: 9.2e+02 1/cm^2
GaN thickness that closes the gap: 6.02 nm
```
